**Electron count of the ideal polar Ge/GaAs (001) interface**

Relative to two electrons per bond, the interface has an excess of Z/2 − 2 electrons per interface atom, where Z is the number of valence electrons of the atoms in the first GaAs plane. The program asserts this value, +1/2 for As and −1/2 for Ga, from an explicit list of bonds and from the number of tight-binding states below the middle of the Ge gap. For the As-first case it also asserts that the integrated core charges give a mean displacement of 1/2 e per interface atom. A (110) interface serves as a nonpolar control and gives zero. For a first plane with As fraction x, the rest being Ge, randomly filled planes confirm the excess x − 1/2. With the rough lattice constant a = 0.565 nm, the output gives a sheet density of 3.13 × 10¹⁴ cm⁻² and, if the surplus electrons were removed, a hypothetical field of 43.6 MV/cm in GaAs. The program also asserts the closed forms for the tunnelling exponent, the in-plane valley mass and the dipole step of a half-mixed plane, and it compares the Fermi energy with a direct count of plane-wave states.

## Check in Python

```python
"""Electron count of an ideal polar Ge/GaAs (001) interface.

Result under test: relative to two electrons per bond, the interface has
  excess = Z/2 - 2 = +1/2 (As plane first) or -1/2 (Ga plane first)
electrons per interface atom; Z is the number of valence electrons of the
atoms in the first GaAs plane. One interface atom occupies the area a^2/2,
where a is the cubic lattice constant. A first plane with As fraction x,
the rest being Ge, has excess x - 1/2.
Roads: explicit bond lists, diagonalized tight-binding superlattices, and
integration of the core charges. Lattice coordinates are in units of a/4.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import cumulative_trapezoid, quad

VALENCE = {"Ga": 3, "Ge": 4, "As": 5}
BOND_VECTORS = [(1, 1, 1), (1, -1, -1), (-1, 1, -1), (-1, -1, 1)]
DEPTH = 16        # atomic planes in the periodic superlattice
FILM = 7          # GaAs planes; odd, so both interfaces are alike


def lattice_sites(width, depth):
    """Diamond lattice: all-even sublattice A and all-odd sublattice B."""
    sites = []
    for x in range(0, width, 2):
        for y in range(0, width, 2):
            for z in range(0, depth, 2):
                if (x + y + z) % 4 == 0:
                    sites.append((x, y, z))
                    sites.append((x + 1, y + 1, z + 1))
    return sites


def bond_list(width, depth):
    """Every bond once: (A site, B site, vector from A to B)."""
    bonds = []
    for site in lattice_sites(width, depth):
        if site[0] % 2 == 0:
            for d in BOND_VECTORS:
                end = ((site[0] + d[0]) % width,
                       (site[1] + d[1]) % width,
                       (site[2] + d[2]) % depth)
                bonds.append((site, end, d))
    return bonds


def superlattice(first, width=4):
    """GaAs film in Ge, both faces made of the element 'first'."""
    second = "Ga" if first == "As" else "As"
    species = {}
    for site in lattice_sites(width, DEPTH):
        if site[2] >= FILM:
            species[site] = "Ge"
        else:
            species[site] = first if site[2] % 2 == 0 else second
    return species


def bond_excess(species, bonds):
    """Sum over bonds of the electrons offered minus two."""
    return sum(VALENCE[species[i]] / 4 + VALENCE[species[j]] / 4 - 2
               for i, j, _ in bonds)


# ---- explicit bond counting ----
bonds4 = bond_list(4, DEPTH)
sites4 = lattice_sites(4, DEPTH)
face_atoms = 4    # two atoms per plane of this cell, two interfaces
assert face_atoms == sum(s[2] in (0, FILM - 1) for s in sites4)
counted = {}
for first in ("As", "Ga"):
    species = superlattice(first)
    counted[first] = bond_excess(species, bonds4) / face_atoms
    formula = VALENCE[first] / 2 - 2
    assert abs(counted[first] - formula) < 1e-12
cross = [b for b in bonds4 if {b[0][2], b[1][2]} == {0, DEPTH - 1}]
bonds_per_atom = len(cross) / 2
assert bonds_per_atom == 2

# Nonpolar control: a (110) interface, normal coordinate x + y.
W110 = 16
species110 = {}
for s in lattice_sites(W110, 4):
    in_film = (s[0] + s[1]) % W110 < W110 // 2
    compound = "As" if s[0] % 2 == 0 else "Ga"
    species110[s] = compound if in_film else "Ge"
cross110 = []
for b in bond_list(W110, 4):
    levels = {(b[0][0] + b[0][1]) % W110, (b[1][0] + b[1][1]) % W110}
    if levels == {0, W110 - 2}:
        cross110.append(b)
pairs110 = [{species110[i], species110[j]} for i, j, _ in cross110]
n_ge_as = pairs110.count({"Ge", "As"})
n_ge_ga = pairs110.count({"Ge", "Ga"})
excess110 = bond_excess(species110, cross110)
assert n_ge_as == n_ge_ga > 0
assert n_ge_as + n_ge_ga == len(cross110)
assert abs(excess110) < 1e-12

# Randomly mixed first planes with As fraction x.
rng = np.random.default_rng(4)
wide_bonds = bond_list(40, DEPTH)
mixed_counts = {}
for fraction in (0.30, 0.50, 0.51):
    species = superlattice("As", 40)
    face_total = 0
    for plane in (0, FILM - 1):
        face = [s for s in species if s[2] == plane]
        face_total += len(face)
        n_ge = round((1 - fraction) * len(face))
        for index in rng.permutation(len(face))[:n_ge]:
            species[face[index]] = "Ge"
    value = bond_excess(species, wide_bonds) / face_total
    mixed_counts[fraction] = value
    assert abs(value - (fraction - 0.5)) < 1e-10

# ---- tight-binding state counting; round model energies in eV ----
ONSITE = {"Ge": (-14.0, -6.0), "Ga": (-11.0, -5.0), "As": (-17.0, -8.0)}
V_SS, V_SP, V_PP_SIGMA, V_PP_PI = -1.8, 2.3, 4.0, -1.0
site_index = {s: i for i, s in enumerate(sites4)}


def hopping(d):
    """4 x 4 block for orbitals s, px, py, pz along the bond d."""
    u = np.array(d) / np.sqrt(3)
    block = np.zeros((4, 4))
    block[0, 0] = V_SS
    block[0, 1:] = V_SP * u
    block[1:, 0] = -V_SP * u
    block[1:, 1:] = ((V_PP_SIGMA - V_PP_PI) * np.outer(u, u)
                     + V_PP_PI * np.eye(3))
    return block


HOPS = {d: hopping(d) for d in BOND_VECTORS}
K_POINTS = [(2 * np.pi * i / 16, 2 * np.pi * j / 16,
             2 * np.pi * m / (2 * DEPTH))
            for i in range(4) for j in range(4) for m in range(2)]


def band_energies(species, polarity=1.0):
    """Bands; polarity scales the on-site differences from Ge."""
    diagonal = []
    for s in sites4:
        e_s, e_p = (g + polarity * (v - g) for g, v in
                    zip(ONSITE["Ge"], ONSITE[species[s]]))
        diagonal += [e_s, e_p, e_p, e_p]
    energies = []
    for k in K_POINTS:
        h = np.diag(diagonal).astype(complex)
        for start, end, d in bonds4:
            i, j = 4 * site_index[start], 4 * site_index[end]
            block = HOPS[d] * np.exp(1j * np.dot(k, d))
            h[i:i + 4, j:j + 4] += block
            h[j:j + 4, i:i + 4] += block.conj().T
        energies.append(np.linalg.eigvalsh(h))
    return np.array(energies)


ge_bands = band_energies({s: "Ge" for s in sites4})
n_filled = 2 * len(sites4)     # four electrons per atom, two per state
ge_top = ge_bands[:, :n_filled].max()
ge_bottom = ge_bands[:, n_filled:].min()
assert ge_bottom > ge_top
midgap = (ge_top + ge_bottom) / 2


def state_excess(species, polarity=1.0):
    """Electrons beyond the states below midgap, per interface atom."""
    bands = band_energies(species, polarity)
    below = (bands < midgap).sum(axis=1)
    assert below.min() == below.max()
    electrons = sum(VALENCE[name] for name in species.values())
    gap = bands[bands >= midgap].min() - bands[bands < midgap].max()
    excess = (electrons - 2 * int(below[0])) / face_atoms
    return excess, gap, int(below[0]), electrons


states = {}
for first in ("As", "Ga"):
    states[first] = state_excess(superlattice(first))
    assert abs(states[first][0] - counted[first]) < 1e-12
    weaker = state_excess(superlattice(first), 0.5)
    assert abs(weaker[0] - counted[first]) < 1e-12
half_mixed = superlattice("As")
for s in sites4:
    if s[2] in (0, FILM - 1) and s[0] == 0:
        half_mixed[s] = "Ge"
states["mixed"] = state_excess(half_mixed)
assert abs(states["mixed"][0]) < 1e-12

# ---- core charges relative to Ge, integrated from field-free Ge ----
z = np.arange(-1000, 3001) / 100       # in plane spacings a/4
inside = (z >= 20) & (z < 22)          # one period deep in the film


def mean_displacement(first_charge):
    """Film means of D and of its integral; smeared charged planes."""
    rho = np.zeros_like(z)
    for plane in range(60):
        charge = first_charge if plane == 0 else (-1) ** plane
        rho += charge * np.exp(-((z - plane) / 0.3) ** 2 / 2)
    rho /= 0.3 * np.sqrt(2 * np.pi)
    displacement = cumulative_trapezoid(rho, z, initial=0)
    integral = cumulative_trapezoid(displacement, z, initial=0)
    return displacement[inside].mean(), integral[inside].mean()


d_abrupt, _ = mean_displacement(1.0)
d_mixed, dipole_mixed = mean_displacement(0.5)
assert abs(d_abrupt - counted["As"]) < 1e-6
assert abs(d_mixed) < 1e-6

# ---- worked example: rough typical values for Ge/GaAs ----
e, hbar, eps0 = const.e, const.hbar, const.epsilon_0
a = 0.565e-9
eps_r = 13.0
gap_ev = 1.4
breakdown = 0.4e8                     # V/m
temperature = 300.0
mass_gaas = 0.067
mass_t, mass_l = 0.08, 1.6            # Ge valley masses
valleys = 4
mismatch = 1e-3

area = a ** 2 / 2
density = counted["As"] / area
assert abs(density * a ** 2 - 1) < 1e-12
sigma = e * density
field = sigma / (eps0 * eps_r)
gap_length = gap_ev / field
dipole_step = dipole_mixed * (a / 4) * e / area / (eps0 * eps_r)
dipole_formula = e / (8 * a * eps0 * eps_r)
assert abs(dipole_step / dipole_formula - 1) < 1e-5

# Two-band tunnelling exponent: quadrature against the closed form.
gap_j = gap_ev * e
m_gaas = mass_gaas * const.m_e


def decay_scaled(t):
    """Decay constant at energy t*gap/2 from midgap, in 1/m."""
    return np.sqrt(2 * m_gaas * gap_j * (1 - t * t) / 4) / hbar


exponent = 2 * quad(decay_scaled, -1, 1)[0] * gap_length / 2
exponent_formula = (np.pi * np.sqrt(m_gaas) * gap_j ** 1.5
                    / (2 * np.sqrt(2) * hbar * e * field))
assert abs(exponent / exponent_formula - 1) < 1e-6

# Subband mass of a <111> valley confined along [001]. The normal
# wavevector adjusts to give zero normal velocity and is eliminated.
axis = np.ones(3) / np.sqrt(3)
inverse_mass = (np.eye(3) / mass_t
                + (1 / mass_l - 1 / mass_t) * np.outer(axis, axis))
coupling = inverse_mass[:2, 2]
inverse_inplane = (inverse_mass[:2, :2]
                   - np.outer(coupling, coupling) / inverse_mass[2, 2])
mass_dos = 1 / np.sqrt(np.linalg.det(inverse_inplane))
mass_formula = np.sqrt(mass_t * (mass_t + 2 * mass_l) / 3)
assert abs(mass_dos / mass_formula - 1) < 1e-10
fermi = np.pi * hbar ** 2 * density / (valleys * mass_dos * const.m_e)
# Count the plane-wave states below this energy in a square box.
box = 400e-9
steps = np.arange(-250, 251) * 2 * np.pi / box
kx, ky = np.meshgrid(steps, steps)
kinetic = hbar ** 2 * (kx ** 2 + ky ** 2) / (2 * mass_dos * const.m_e)
filled = 2 * valleys * np.count_nonzero(kinetic < fermi)
assert abs(filled / (density * box ** 2) - 1) < 0.01  # finite box
thermal = const.k * temperature
density_shift = abs((1 + mismatch) ** -2 - 1)
residual = mixed_counts[0.51] / area

# ---- report ----
for name in ("Ga", "Ge", "As"):
    print(f"{name} electrons given per bond: {VALENCE[name] / 4:.2f}")
for name in ("As", "Ga"):
    offered = 1 + VALENCE[name] / 4
    print(f"Ge-{name} bond, electrons offered: {offered:.2f}")
print(f"Bonds across (001) per interface atom: {bonds_per_atom:.0f}")
for name in ("As", "Ga"):
    print(f"Ge-{name} bond-count excess per interface atom: "
          f"{counted[name]:+.3f}")
print(f"(110) control, Ge-As and Ge-Ga bonds: {n_ge_as}, {n_ge_ga}")
print(f"(110) control, total excess electrons: {excess110:.3f}")
print(f"Model Ge gap on the k grid: {ge_bottom - ge_top:.2f} eV")
print(f"Superlattice: {DEPTH} planes, {FILM} of GaAs, "
      f"{len(sites4)} atoms, {face_atoms} interface atoms")
for name in ("As", "Ga", "mixed"):
    value, gap, below, electrons = states[name]
    print(f"{name} first plane: {electrons} electrons, "
          f"{below} states below midgap")
    print(f"  excess per interface atom {value:+.3f}, gap {gap:.2f} eV")
print(f"Mean D in As-first film: {d_abrupt:.4f} e per interface atom")
print(f"Mean D, half-mixed plane: {abs(d_mixed):.4f} e per interface atom")
for fraction, value in mixed_counts.items():
    print(f"Random plane, As fraction {fraction:.2f}: excess {value:+.3f}")
print(f"Lattice constant (rough): {a * 1e9:.3f} nm")
print(f"Plane spacing a/4: {a * 1e9 / 4:.3f} nm")
print(f"Area per interface atom: {area * 1e18:.4f} nm2")
print(f"Relative permittivity (rough): {eps_r:.0f}")
print(f"GaAs gap (rough): {gap_ev:.1f} eV")
print(f"Excess sheet density: {density * 1e-4:.3e} cm^-2")
print(f"Fixed charge if emptied: {sigma * 100:.1f} uC/cm2")
print(f"Hypothetical GaAs field: {field * 1e-8:.1f} MV/cm")
print(f"Distance for one gap drop: {gap_length * 1e9:.2f} nm")
print(f"Breakdown field (rough): {breakdown * 1e-8:.1f} MV/cm")
print(f"Field / breakdown field: {field / breakdown:.0f}")
print(f"GaAs electron mass (rough): {mass_gaas:.3f} m_e")
print(f"Tunnelling exponent: {exponent:.2f}")
print(f"Tunnelling factor exp(-exponent): {np.exp(-exponent):.2f}")
print(f"Ge valley masses (rough): {mass_t:.2f}, {mass_l:.1f} m_e")
print(f"Ge valleys: {valleys}; in-plane DOS mass: {mass_dos:.3f} m_e")
print(f"One-subband Fermi energy: {fermi / e:.2f} eV")
print(f"Thermal energy at {temperature:.0f} K: {thermal / e:.4f} eV")
print(f"Fermi energy / thermal energy: {fermi / thermal:.0f}")
print(f"Lattice mismatch (rough): {100 * mismatch:.1f} %")
print(f"Density change from mismatch: {100 * density_shift:.2f} %")
print(f"Density left at As fraction 0.51: {residual * 1e-4:.2e} cm^-2")
print(f"Dipole step of half-mixed plane: {dipole_step:.2f} V")
print("success")
```

Running it gives:

```
Ga electrons given per bond: 0.75
Ge electrons given per bond: 1.00
As electrons given per bond: 1.25
Ge-As bond, electrons offered: 2.25
Ge-Ga bond, electrons offered: 1.75
Bonds across (001) per interface atom: 2
Ge-As bond-count excess per interface atom: +0.500
Ge-Ga bond-count excess per interface atom: -0.500
(110) control, Ge-As and Ge-Ga bonds: 8, 8
(110) control, total excess electrons: 0.000
Model Ge gap on the k grid: 1.87 eV
Superlattice: 16 planes, 7 of GaAs, 32 atoms, 4 interface atoms
As first plane: 130 electrons, 64 states below midgap
  excess per interface atom +0.500, gap 2.10 eV
Ga first plane: 126 electrons, 64 states below midgap
  excess per interface atom -0.500, gap 2.29 eV
mixed first plane: 128 electrons, 64 states below midgap
  excess per interface atom +0.000, gap 2.17 eV
Mean D in As-first film: 0.5000 e per interface atom
Mean D, half-mixed plane: 0.0000 e per interface atom
Random plane, As fraction 0.30: excess -0.200
Random plane, As fraction 0.50: excess +0.000
Random plane, As fraction 0.51: excess +0.010
Lattice constant (rough): 0.565 nm
Plane spacing a/4: 0.141 nm
Area per interface atom: 0.1596 nm2
Relative permittivity (rough): 13
GaAs gap (rough): 1.4 eV
Excess sheet density: 3.133e+14 cm^-2
Fixed charge if emptied: 50.2 uC/cm2
Hypothetical GaAs field: 43.6 MV/cm
Distance for one gap drop: 0.32 nm
Breakdown field (rough): 0.4 MV/cm
Field / breakdown field: 109
GaAs electron mass (rough): 0.067 m_e
Tunnelling exponent: 0.40
Tunnelling factor exp(-exponent): 0.67
Ge valley masses (rough): 0.08, 1.6 m_e
Ge valleys: 4; in-plane DOS mass: 0.296 m_e
One-subband Fermi energy: 0.63 eV
Thermal energy at 300 K: 0.0259 eV
Fermi energy / thermal energy: 25
Lattice mismatch (rough): 0.1 %
Density change from mismatch: 0.20 %
Density left at As fraction 0.51: 6.27e+12 cm^-2
Dipole step of half-mixed plane: 0.31 V
success
```
